# Self-learning hybrid Monte Carlo: invariance and acceptance with surrogate trajectories: verification in Python

```python
"""Self-learning hybrid Monte Carlo: result under test.

Momenta are drawn from the Maxwell distribution, a trajectory is run with the
forces of a surrogate U, and its end is accepted with min(1, exp(-x)), where
x = beta*(change of K + V) and V is the expensive target potential.
Claims: exp(-beta V) is invariant; acceptance A = 1 - <tanh(|x|/2)>;
A >= 2/(1+exp(r)) with r^2 = <x^2>; and, only for Gaussian x with standard
deviation s, A = erfc(s/(2 sqrt 2)).
eps = V - U is the surrogate error. Units: Ry, bohr, mass 2 m_e, time hbar/Ry.
The target is an analytic model chain standing in for first-principles energies.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, erfcinv

rng = np.random.default_rng(12345)
rydberg_J = const.physical_constants["Rydberg constant times hc in J"][0]
ry_meV = 1000 * rydberg_J / const.e
time_fs = const.hbar / rydberg_J * 1e15
temperature = 300.0
kT = const.k * temperature / rydberg_J
beta = 1 / kT
mass_u = 20.0
mass = mass_u * const.atomic_mass / (2 * const.m_e)
k_site, g_site, c_bond = 0.04, 0.1, 0.02
w_sine, kappa = 3e-4, 8.0
step_fs, n_steps = 5.0, 10
step = step_fs / time_fs
p_thermal = np.sqrt(mass * kT)


def site_potential(q):
    return 0.5*k_site*q**2 + 0.25*g_site*(q*q)**2 + w_sine*np.sin(kappa*q)


def coupling(q):
    return 0.5 * c_bond * np.sum((q - np.roll(q, 1, -1))**2, axis=-1)


def target_energy(q):
    return np.sum(site_potential(q), axis=-1) + coupling(q)


def surrogate_site(q, a):
    return q*(a[0] + q*(a[1] + q*(a[2] + q*a[3])))


def surrogate_energy(q, a):
    return np.sum(surrogate_site(q, a), axis=-1) + coupling(q)


def surrogate_force(q, a):
    on_site = a[0] + q*(2*a[1] + q*(3*a[2] + 4*a[3]*q))
    return -on_site - c_bond*(2*q - np.roll(q, 1, -1) - np.roll(q, -1, -1))


def verlet(q, p, a, h=step, n=n_steps):
    p = p + 0.5*h*surrogate_force(q, a)
    for i in range(n):
        q = q + (h/mass)*p
        p = p + (h if i < n - 1 else 0.5*h)*surrogate_force(q, a)
    return q, p


def kinetic(p):
    return np.sum(p*p, axis=-1) / (2*mass)


# --- Reversibility and unit Jacobian of the surrogate trajectory (3 sites) ---
length = np.sqrt(kT / k_site)
trial = [0.001, 0.02, -0.01, 0.025]


def flow(z):
    qe, pe = verlet(z[:, :3]*length, z[:, 3:]*p_thermal, trial)
    return np.hstack([qe/length, pe/p_thermal])


z0 = rng.normal(size=(1, 6))
flip = np.array([1, 1, 1, -1, -1, -1])
reversal_error = np.max(np.abs(flow(flow(z0)*flip)*flip - z0))
delta = 1e-4
jacobian = (flow(z0 + delta*np.eye(6)) - flow(z0 - delta*np.eye(6)))/(2*delta)
determinant = np.linalg.det(jacobian)
assert reversal_error < 1e-10
assert abs(determinant - 1) < 1e-5

# --- Invariance for one site, by quadrature over its whole phase space ---
axis = np.linspace(-6.5, 6.5, 701)
grid_q, grid_p = np.meshgrid(axis*length, axis*p_thermal, indexing="ij")
q1, p1 = grid_q.reshape(-1, 1), grid_p.reshape(-1, 1)
weight = np.exp(-beta*(target_energy(q1) + kinetic(p1)))
weight /= weight.sum()
harmonic = [0.0, 0.5*k_site, 0.0, 0.0]


def moment_drift(qe, pe, energy):
    """Change of <q>/length and <q^2>/length^2 in one move started in equilibrium."""
    x = beta*(energy(qe) - energy(q1) + kinetic(pe) - kinetic(p1))
    acc = np.exp(-np.maximum(x, 0))
    d1 = np.sum(weight*acc*(qe - q1)[:, 0]) / length
    d2 = np.sum(weight*acc*(qe**2 - q1**2)[:, 0]) / length**2
    return max(abs(d1), abs(d2)), x, np.sum(weight*acc)


end_q, end_p = verlet(q1, p1, harmonic)
drift_exact, x1, acc1 = moment_drift(end_q, end_p, target_energy)
drift_surrogate = moment_drift(end_q, end_p,
                               lambda q: surrogate_energy(q, harmonic))[0]
exp_average = np.sum(weight*np.exp(-x1))
acc1_tanh = 1 - np.sum(weight*np.tanh(np.abs(x1)/2))
adaptive = [0.0, 0.5*k_site*(1 + 0.5*np.tanh(q1/length)), 0.0, 0.0]
drift_adaptive = moment_drift(*verlet(q1, p1, adaptive), target_energy)[0]
qe, pe = q1, p1
for _ in range(n_steps):
    qe, pe = qe + step*pe/mass, pe + step*surrogate_force(qe, harmonic)
drift_euler = moment_drift(qe, pe, target_energy)[0]
assert drift_exact < 1e-4          # limited by the kink of min(1, exp(-x))
assert min(drift_surrogate, drift_adaptive, drift_euler) > 1e-2
assert abs(exp_average - 1) < 1e-5
assert abs(acc1 - acc1_tanh) < 1e-4

# A full discrete period of a harmonic surrogate moves nothing.
q_period, _ = verlet(q1, p1, harmonic, h=np.sqrt(mass/k_site), n=6)
period_shift = np.max(np.abs(q_period - q1))
assert period_shift < 1e-10

# --- Gaussian acceptance by quadrature; other laws with the same variance ---
def gaussian_acceptance(s):
    return erfc(s/(2*np.sqrt(2)))


for s in (0.3, 1.0, 2.5):
    def density(x):
        return np.exp(-(x - s*s/2)**2/(2*s*s))/np.sqrt(2*np.pi*s*s)
    below = quad(density, s*s/2 - 12*s, 0)[0]
    above = quad(lambda x: density(x)*np.exp(-x), 0, s*s/2 + 12*s)[0]
    assert abs(below + above - gaussian_acceptance(s)) < 1e-7


def discrete_law(fraction, size):
    """x = 0, or x = +size, -size with total probability fraction."""
    x = np.array([0.0, size, -size])
    prob = np.array([1 - fraction, fraction/(1 + np.exp(-size)),
                     fraction/(1 + np.exp(size))])
    variance = prob @ x**2 - (prob @ x)**2
    return variance, prob @ np.minimum(1, np.exp(-x))


size_single = brentq(lambda y: discrete_law(1.0, y)[0] - 1, 0.5, 1.5)
acc_single = discrete_law(1.0, size_single)[1]
size_rare = 6.0
fraction_rare = brentq(lambda u: discrete_law(u, size_rare)[0] - 1, 0, 0.5)
acc_rare = discrete_law(fraction_rare, size_rare)[1]
assert acc_single + 0.1 < gaussian_acceptance(1.0) < acc_rare - 0.1
assert abs(acc_single - 2/(1 + np.exp(size_single))) < 1e-10


# --- Exact ring averages by transfer matrix ---
def ring_averages(potential, n_sites):
    y = np.linspace(-1.5, 1.5, 501)
    v = potential(y)
    v = v - v.min()
    exponent = 0.5*(v[:, None] + v) + 0.5*c_bond*(y[:, None] - y)**2
    lam, vec = np.linalg.eigh(np.exp(-beta*exponent))
    power = (lam/lam[-1])**n_sites
    prob = (vec**2 @ power)/power.sum()
    return np.array([prob @ y, prob @ y**2, prob @ (w_sine*np.sin(kappa*y))])


# --- Learning and sampling ---
def train(q, degree):
    columns = [np.ones(len(q))] + [np.sum(q**j, axis=-1)
                                   for j in range(1, degree + 1)]
    fit = np.linalg.lstsq(np.stack(columns, axis=1),
                          target_energy(q) - coupling(q), rcond=None)[0]
    a = np.zeros(4)
    a[:degree] = fit[1:]
    return a


def sample(q, a, sweeps=60, burn=20):
    v, u = target_energy(q), surrogate_energy(q, a)
    xs, changes, errors, accepted = [], [], [], []
    observed = np.zeros((3, len(q)))
    for sweep in range(sweeps):
        p = p_thermal*rng.standard_normal(q.shape)
        qn, pn = verlet(q, p, a)
        vn, un = target_energy(qn), surrogate_energy(qn, a)
        x = beta*(vn - v + kinetic(pn) - kinetic(p))
        ok = rng.random(len(q)) < np.exp(-np.maximum(x, 0))
        if sweep >= burn:
            xs.append(x)
            changes.append(beta*((vn - un) - (v - u)))
            errors.append(beta*(v - u))
            accepted.append(ok)
        q = np.where(ok[:, None], qn, q)
        v, u = np.where(ok, vn, v), np.where(ok, un, u)
        if sweep >= burn:
            observed += [q.mean(-1), (q*q).mean(-1),
                         w_sine*np.sin(kappa*q).mean(-1)]
    observed /= sweeps - burn
    x, change = np.array(xs), np.array(changes)
    centred = x - x.mean()
    return q, dict(
        s=x.std(), mean=x.mean(), rms=np.sqrt(np.mean(x*x)),
        change=change.std(), integrator=(x - change).std(),
        eps=np.std(errors), acc=np.mean(accepted),
        tanh=1 - np.mean(np.tanh(np.abs(x)/2)),
        kurt=np.mean(centred**4)/np.mean(centred**2)**2 - 3,
        obs=observed.mean(1), err=observed.std(1)/np.sqrt(len(q)))


n_sites, n_walkers = 64, 2000
q = rng.normal(0, np.sqrt(kT/(k_site + 2*c_bond)), (n_walkers, n_sites))
results, coefficients = {}, {}
for degree in (2, 2, 4):
    coefficients[degree] = train(q, degree)
    q, results[degree] = sample(q, coefficients[degree])

reference = ring_averages(site_potential, n_sites)
surrogate_ref = ring_averages(
    lambda y: surrogate_site(y, coefficients[2]), n_sites)
for r in results.values():
    assert np.all(np.abs(r["obs"] - reference) < 5*r["err"])
    assert abs(r["acc"] - r["tanh"]) < 0.01
    assert abs(r["acc"] - gaussian_acceptance(r["s"])) < 0.03
    assert abs(r["acc"] - erfc(r["eps"]/2)) < 0.05
    assert r["acc"] > 2/(1 + np.exp(r["rms"]))
quadratic, quartic = results[2], results[4]
assert abs(quadratic["mean"]/(quadratic["s"]**2/2) - 1) < 0.15
assert abs(quadratic["change"]/quadratic["s"] - 1) < 0.05
assert quartic["s"] < quadratic["s"] and quartic["acc"] > quadratic["acc"]
assert abs(surrogate_ref[2] - quadratic["obs"][2]) > 10*quadratic["err"][2]

small_sites = 16
_, small = sample(q[:, :small_sites].copy(), coefficients[2])
variance_ratio = quadratic["s"]**2/small["s"]**2
assert abs(variance_ratio/(n_sites/small_sites) - 1) < 0.1
assert abs(small["acc"] - gaussian_acceptance(small["s"])) < 0.04

# --- Printed numbers ---
print(f"temperature {temperature:.0f} K; kT = {kT*1000:.4f} mRy")
print(f"site mass {mass_u:.0f} u = {mass:.1f} (2 m_e)")
print(f"k = {k_site} Ry/bohr^2; bond c = {c_bond} Ry/bohr^2")
print(f"quartic g = {g_site} Ry/bohr^4")
print(f"sine amplitude {w_sine*1000:.2f} mRy; kappa {kappa:.1f} /bohr")
print(f"time step {step_fs:.1f} fs; steps per trajectory {n_steps}")
print(f"sites {n_sites}; independent walkers {n_walkers}")
print(f"reversal error {reversal_error:.1e}; Jacobian {determinant:.8f}")
print("One site, largest scaled moment drift per move (no unit):")
print(f"  correct scheme {drift_exact:.1e}")
print(f"  surrogate-energy acceptance {drift_surrogate:.4f}")
print(f"  state-dependent surrogate {drift_adaptive:.4f}")
print(f"  explicit Euler {drift_euler:.4f}")
print(f"  <exp(-x)> = {exp_average:.7f}")
print(f"  acceptance {acc1:.5f}; tanh identity {acc1_tanh:.5f}")
print(f"  full-period displacement {period_shift:.1e} bohr")
print("Acceptance for three laws of x with variance 1:")
print(f"  single |x| = {size_single:.4f}: {acc_single:.4f}")
print(f"  Gaussian: {gaussian_acceptance(1.0):.4f}")
print(f"  |x| = {size_rare:.0f} with probability {fraction_rare:.4f}: "
      f"{acc_rare:.4f}")
for degree, r in results.items():
    print(f"Surrogate of degree {degree}, {n_sites} sites:")
    print("  coefficients (Ry/bohr^j, j=1..4): "
          + " ".join(f"{v:.5f}" for v in coefficients[degree]))
    print(f"  std eps {r['eps']:.4f} kT; std change {r['change']:.4f} kT")
    print(f"  std integration error {r['integrator']:.4f} kT")
    print(f"  x: std {r['s']:.4f}, mean {r['mean']:.4f}, "
          f"half variance {r['s']**2/2:.4f}")
    print(f"  x: excess kurtosis {r['kurt']:.3f}, rms {r['rms']:.4f}")
    print(f"  acceptance counted {r['acc']:.4f}; tanh {r['tanh']:.4f}")
    print(f"  Gaussian {gaussian_acceptance(r['s']):.4f}; "
          f"static {erfc(r['eps']/2):.4f}; "
          f"bound {2/(1 + np.exp(r['rms'])):.4f}")
labels = (("<q>", "bohr", 1), ("<q^2>", "bohr^2", 1),
          ("sine energy/site", "microRy", 1e6))
for i, (name, unit, f) in enumerate(labels):
    print(f"{name} ({unit}): transfer matrix {reference[i]*f:.5f}; "
          f"degree-2 surrogate ensemble {surrogate_ref[i]*f:.5f}")
    for degree, r in results.items():
        print(f"  sampled, degree {degree}: {r['obs'][i]*f:.5f} "
              f"+- {r['err'][i]*f:.5f}")
print(f"{small_sites} sites, degree 2: std x {small['s']:.4f}, "
      f"excess kurtosis {small['kurt']:.3f}")
print(f"  acceptance {small['acc']:.4f}; "
      f"Gaussian {gaussian_acceptance(small['s']):.4f}")
print(f"variance ratio {n_sites}/{small_sites} sites: {variance_ratio:.3f}")
allowed = 2*erfcinv(0.5)
print(f"std eps for 50% acceptance (static estimate): {allowed:.4f} kT")
for count in (64, 1000):
    per_site = allowed*kT/np.sqrt(count)
    print(f"  allowed std eps/sqrt(N), N={count}: {per_site*1000:.4f} mRy "
          f"= {per_site*ry_meV:.3f} meV")
print("every check passed")
```

Output:

```
temperature 300 K; kT = 1.9001 mRy
site mass 20 u = 18228.9 (2 m_e)
k = 0.04 Ry/bohr^2; bond c = 0.02 Ry/bohr^2
quartic g = 0.1 Ry/bohr^4
sine amplitude 0.30 mRy; kappa 8.0 /bohr
time step 5.0 fs; steps per trajectory 10
sites 64; independent walkers 2000
reversal error 1.1e-16; Jacobian 1.00000000
One site, largest scaled moment drift per move (no unit):
  correct scheme 2.0e-08
  surrogate-energy acceptance 0.2029
  state-dependent surrogate 0.1453
  explicit Euler 0.0363
  <exp(-x)> = 1.0000000
  acceptance 0.90117; tanh identity 0.90117
  full-period displacement 2.4e-15 bohr
Acceptance for three laws of x with variance 1:
  single |x| = 1.1788: 0.4705
  Gaussian: 0.6171
  |x| = 6 with probability 0.0286: 0.9716
Surrogate of degree 2, 64 sites:
  coefficients (Ry/bohr^j, j=1..4): 0.00114 0.02357 0.00000 0.00000
  std eps 0.5481 kT; std change 0.8907 kT
  std integration error 0.0676 kT
  x: std 0.9009, mean 0.3823, half variance 0.4058
  x: excess kurtosis 0.995, rms 0.9787
  acceptance counted 0.6717; tanh 0.6697
  Gaussian 0.6524; static 0.6984; bound 0.5463
Surrogate of degree 4, 64 sites:
  coefficients (Ry/bohr^j, j=1..4): 0.00202 0.02024 -0.01271 0.02374
  std eps 0.1351 kT; std change 0.1991 kT
  std integration error 0.0671 kT
  x: std 0.2114, mean 0.0222, half variance 0.0224
  x: excess kurtosis 6.647, rms 0.2126
  acceptance counted 0.9225; tanh 0.9233
  Gaussian 0.9158; static 0.9239; bound 0.8941
<q> (bohr): transfer matrix -0.02369; degree-2 surrogate ensemble -0.02424
  sampled, degree 2: -0.02374 +- 0.00013
  sampled, degree 4: -0.02355 +- 0.00009
<q^2> (bohr^2): transfer matrix 0.02475; degree-2 surrogate ensemble 0.02513
  sampled, degree 2: 0.02478 +- 0.00003
  sampled, degree 4: 0.02474 +- 0.00002
sine energy/site (microRy): transfer matrix -33.37894; degree-2 surrogate ensemble -26.36016
  sampled, degree 2: -33.38616 +- 0.16791
  sampled, degree 4: -33.20513 +- 0.11865
16 sites, degree 2: std x 0.4534, excess kurtosis 3.606
  acceptance 0.8353; Gaussian 0.8206
variance ratio 64/16 sites: 3.948
std eps for 50% acceptance (static estimate): 0.9539 kT
  allowed std eps/sqrt(N), N=64: 0.2266 mRy = 3.082 meV
  allowed std eps/sqrt(N), N=1000: 0.0573 mRy = 0.780 meV
every check passed
```
